Contact resistance and the magnetoresistance mobility of a Corbino disc

**Question**

I am stuck on an exercise about a Corbino disc: a thin semiconductor layer between a central round contact and a surrounding ring contact, with the magnetic field normal to the layer. The contacts supply 20 percent of the zero-field resistance and do not respond to the field. I must show that the mobility read from the quadratic magnetoresistance, with no correction for the contacts, is about 11 percent below the single-carrier Drude mobility.

I have two arguments, and neither gives 11 percent. First, a constant contact resistance cancels in R(B) − R(0), so there should be no error. Second, if 20 percent of the resistance is inert, the mobility should be 20 percent low. I am also uneasy about the start, because I learned that one carrier type with one relaxation time has no magnetoresistance at all. And can real contacts be trusted to ignore the field?

**Answer**

Each of your arguments contains a correct piece. The contact resistance does cancel in the difference, but you then divide by R(0), where it does not cancel. The loss of signal is indeed 20 percent, but the signal is proportional to the square of the mobility. The magnetoresistance itself comes from the geometry, so I begin there.

**Why the disc has magnetoresistance**

Let the carriers have charge q, mass m and relaxation time τ, and let B point along z. In the steady state the Drude force balance is

m v/τ = q(E + v × B).

Define the positive mobility μ = |q|τ/m, and let s = ±1 be the sign of q. In polar components v × B = (v_φ B, −v_r B), so

v_r = sμ(E_r + v_φ B)
v_φ = sμ(E_φ − v_r B).

Insert the second line into the first and use s² = 1:

v_r = sμE_r + μ²B E_φ − μ²B² v_r.

Collect the terms in v_r:

v_r = (sμE_r + μ²B E_φ)/(1 + μ²B²).

For carrier density n and layer thickness t, the radial current per unit width is J_r = nqt v_r. With σ₀ = n|q|μt and qs = |q|,

J_r = σ₀(E_r + sμB E_φ)/(1 + μ²B²).

Now use the geometry. In a uniform disc with concentric contacts, E_φ cannot depend on the angle. The field is static, so its integral around a circle vanishes:

2πr E_φ = 0, hence E_φ = 0.

This leaves

J_r = σ₀E_r/(1 + μ²B²).

The magnetic force drives an azimuthal flow, v_φ = −sμB v_r. It closes on itself around the disc, so no charge piles up and no Hall field forms to oppose it. The carriers spiral from one contact to the other, and a given radial field produces less radial current.

In a long Hall bar the side walls stop the transverse flow instead. Setting v_y = 0 in the Cartesian form of the first equation gives v_x = sμE_x, with no B in it. That is the result you remember. It belongs to the bar, not to the material in every geometry.

**The channel resistance**

Let the channel run from radius a to radius b, and let R_sh = 1/σ₀ be its zero-field sheet resistance. The total current I = 2πr J_r is the same at every radius, so

E_r = I R_sh(1 + μ²B²)/(2πr).

Integrating from a to b gives the voltage, and dividing by I gives

R_ch(B) = R_ch(0)(1 + μ²B²), with R_ch(0) = R_sh ln(b/a)/(2π).

No expansion in B was made. Within this model the rise is quadratic at every field, not just at weak field.

**Adding the contacts**

Add a constant series resistance R_c and define its share of the total:

R(0) = R_ch(0) + R_c, f = R_c/R(0).

It follows that R_ch(0) = (1 − f)R(0). The constant part cancels in the difference, as you said:

R(B) − R(0) = R_ch(0) μ²B² = (1 − f)R(0) μ²B².

The uncorrected analysis divides by the measured R(0) and calls the result (μ_app B)²:

R(B)/R(0) − 1 = (1 − f)μ²B² ≡ μ_app²B².

Taking the positive root,

μ_app = μ√(1 − f).

For f = 0.20 this is μ_app = √0.80 μ = 0.894μ. The deficit relative to the true mobility is 10.6 percent, which is the "about 11 percent" of the exercise. For small f,

1 − √(1 − f) ≈ f/2 + f²/8,

so the deficit begins as half the contact share. When f approaches 1, nearly all the resistance is inert and μ_app tends to zero.

Two details of wording change the number. If the contacts had 20 percent of the channel resistance, rather than of the total, then f = 0.2/1.2 = 1/6 and the deficit would be 8.7 percent. And to recover μ you multiply μ_app by 1/√0.80 = 1.118, a rise of 11.8 percent, because this change is relative to the smaller number.

**The field sweep cannot reveal the error**

Plotted against B², the total resistance is still a straight line:

R(B) = A + C B², with A = R_ch(0) + R_c and C = R_ch(0)μ².

The sweep supplies two numbers, A and C, for three unknowns, R_ch(0), R_c and μ. A perfect straight line is therefore no evidence that the contacts are negligible. One more measurement is needed. If R_sh is known from a four-terminal structure on the same layer, the slope alone suffices, since C does not contain R_c:

μ = √[2πC/(R_sh ln(b/a))].

This requires a uniform layer, known radii and contacts that really are independent of the field.

**When is a contact independent of the field?**

Current does not enter the metal at a line. It spreads beneath the contact, through semiconductor that also feels B. Treat the metal as an equipotential and let u be the semiconductor potential relative to it. Let x be the distance from the contact edge into the contact region, R_s the sheet resistance there for flow along x, and ρ_c the specific contact resistivity of the interface. For a contact edge that is nearly straight on the scale of the spreading, with current j per unit width,

j = −(1/R_s) du/dx, dj/dx = −u/ρ_c.

Differentiate the first equation and insert the second:

d²u/dx² = u/L², L = √(ρ_c/R_s).

L is the transfer length. The layer must be thin compared with L, so that u hardly varies through its depth. For a contact of width w ≫ L the solution is u = u₀exp(−x/L). At the edge j = u₀/(R_s L), so the contact resistance times unit width is

u₀/j = R_s L = √(R_s ρ_c).

Divide by the perimeters 2πa and 2πb and add the two contacts:

R_c ≈ [√(R_s ρ_c)/(2π)](1/a + 1/b), for L ≪ a, b.

Rotational symmetry makes E_φ vanish under the metal too, so R_s grows by the factor 1 + μ_c²B², where μ_c is the mobility beneath the contact. If ρ_c itself does not depend on B,

R_c(B) = R_c(0)√(1 + μ_c²B²) ≈ R_c(0)(1 + μ_c²B²/2) at low field.

The total signal is then

R(B)/R(0) − 1 ≈ (1 − f)μ²B² + (f/2)μ_c²B²,

and so

μ_app/μ ≈ √[1 − f + (f/2)(μ_c/μ)²].

If the metal lies directly on the measured layer, μ_c = μ and the ratio is √(1 − f/2) = √0.90 = 0.949. The deficit is then 5.1 percent, not 10.6. The premise of the exercise is thus a real restriction. It is nearly met when the semiconductor beneath the metal is heavily doped and has a mobility well below that of the channel.

It is also met in the opposite limit, w ≪ L. Take a narrow ring contact, whose edge is nearly straight. With no current leaving the far edge, u ∝ cosh[(w − x)/L], which gives

u₀/j = R_s L coth(w/L) ≈ ρ_c/w + R_s w/3.

The interface term ρ_c/w dominates, and the field-dependent term is smaller by the factor w²/(3L²). For a central disc with a ≪ L the radial equation gives a resistance ρ_c/(πa²) + R_s/(8π), so the interface term dominates there too.

**A worked case: an n-type 4H-SiC layer**

Take a conducting thickness of 0.50 µm on an insulating substrate at 300 K, with an electron density of 1.0×10¹⁷ cm⁻³ and μ = 600 cm²/Vs. The radii are a = 50 µm and b = 55 µm, and the ring contact ends at 105 µm. Beneath the silicide contacts the layer has 1.0×10¹⁹ electrons per cm³ and μ_c = 60 cm²/Vs. The zero-field sheet resistances follow from 1/(e n μ t): 2081 ohm per square in the channel and 208 ohm per square beneath the contacts. Then

R_ch(0) = 2081 × ln(1.1)/(2π) ≈ 31.56 ohm.

A 20 percent share requires R_c = 0.25 × 31.56 = 7.89 ohm. In the thin-layer model the contact resistivity that supplies it is 7.93×10⁻⁵ ohm cm², with L = 6.17 µm. Resolving the depth of the layer lowers it by about 0.3 percent, to 7.91×10⁻⁵, and leaves the resistances and the deficit below unchanged. The straight-edge formula gives

R_c ≈ (208 × 6.17/2π)(1/50 + 1/55) ≈ 7.8 ohm,

with lengths in µm. The curvature of the contacts accounts for the small difference.

At 8 T, μB = 0.060 × 8 = 0.48 with μ in m²/Vs, so μ²B² = 0.230. A numerical solution of the whole disc, including the current spreading under both contacts, gives a rise from 39.45 to 46.73 ohm, or 18.45 percent. Hence

μ_app = √0.1845/(8 T) ≈ 0.0537 m²/Vs = 537 cm²/Vs.

A least-squares line for R(B)/R(0) − 1 against B², forced through zero and using steps of 1 T, gives the same 537 cm²/Vs. This is 10.5 percent below the true 600. Multiplying by 1.118 returns 600 cm²/Vs.

The deficit is slightly below 10.6 percent because the contacts respond a little to the field: (f/2)(μ_c/μ)² = 0.1 × 0.01 = 0.001. With that response switched off, the same numerical solution gives deficits of 2.53, 10.56 and 22.54 percent for contact shares of 5, 20 and 40 percent, in agreement with 1 − √(1 − f).

Now remove the heavily doped regions, keep the share at 20 percent, and let ρ_c change to whatever value that requires. It becomes about 8×10⁻⁶ ohm cm², and the deficit is 5.1 percent at low field and 5.4 percent over the sweep to 8 T. The transfer length is then only 0.62 µm, little more than the layer thickness, so the thin-layer model is strained here and the resistivity is a rough value. Allowing for current flow through the depth of the layer lowers it by about a fifth, to 6.6×10⁻⁶ ohm cm² for an isotropic layer (about 6.8×10⁻⁶ if the mobility along c is 1.2 times the in-plane value), but leaves the two deficits practically unchanged. The second deficit is larger because √(1 + μ²B²) rises more slowly than its low-field parabola. Applying the factor 1.118 here would overcorrect: 0.946 × 1.118 = 1.058, a mobility almost 6 percent too high.

**How this compares with a real SiC device**

The layer values are rough but reasonable for moderately doped n-type 4H-SiC. The contact resistivity of 7.9×10⁻⁵ ohm cm² is poor for annealed silicide on heavily doped material, where roughly 10⁻⁵ ohm cm² or less can be reached. At 10⁻⁵, with everything else fixed, the square-root law gives R_c ≈ 2.8 ohm, f ≈ 8 percent and a deficit near 4 percent. The value needed for the plain-layer comparison, by contrast, would be unusually good for metal on a layer of only 10¹⁷ cm⁻³. The short gap of 5 µm also matters, because it keeps R_ch small and so raises the contact share.

Among the effects sized here, the assumption that can move the number most is the single relaxation time. If τ depends on carrier energy, σ_xx is proportional to ⟨τ/(1 + ω²τ²)⟩, where ω = |q|B/m and the brackets denote the thermal average for conduction. At low field

R_ch(B)/R_ch(0) ≈ 1 + ω²⟨τ³⟩/⟨τ⟩.

The drift mobility is |q|⟨τ⟩/m, so the magnetoresistance mobility exceeds it by the factor √(⟨τ³⟩/⟨τ⟩³). For non-degenerate carriers the weight is x^(3/2)exp(−x), with x the energy over kT. Acoustic-phonon scattering has τ ∝ x^(−1/2). Then ⟨τ⟩ ∝ Γ(2)/Γ(5/2) and ⟨τ³⟩ ∝ Γ(1)/Γ(5/2), which gives

√(⟨τ³⟩/⟨τ⟩³) = Γ(5/2) = 1.329.

Over the sweep to 8 T the fitted factor is only 1.174. To see why it falls, put y = ω²τ² and average with weight τ. The relative rise in resistance is ⟨y/(1 + y)⟩/⟨1/(1 + y)⟩. This cannot exceed its low-field form ⟨y⟩, because y and 1/(1 + y) vary in opposite directions.

With 20 percent constant contacts the factor becomes 1.174 × 0.894 = 1.050. The uncorrected value would then be 5 percent above the drift mobility, not 11 percent below it. The contact factor √(1 − f) still holds between the uncorrected and corrected magnetoresistance mobilities, since a constant R_c scales any relative channel rise by 1 − f. What fails is the identification of the corrected value with the drift mobility. Acoustic scattering is a test case here; the real mixture of scattering processes in SiC will give another factor. A mixture can flatten τ(x). With a scattering rate proportional to x^(1/2) + c x^(−3/2), which adds an ionized-impurity term, and c between 0.3 and 1, the fitted factor is only about 1.04, and the uncorrected value stays below the drift mobility.

The anisotropic mass has a smaller effect than pure acoustic scattering, but one comparable to such a mixture and of opposite sign. Take the layer in the basal plane, with B along the c axis. For one valley with in-plane masses m₁ and m₂, the orbit depends on √(m₁m₂), while the drift mobility averaged over three valleys turned by 120° depends on (1/m₁ + 1/m₂)/2. The magnetoresistance mobility is therefore multiplied by

2√(m₁m₂)/(m₁ + m₂) = 0.953

for rough masses of 0.58 and 0.31 electron masses, a reduction of nearly 5 percent.

Temperature must also be steady. Suppose μ ∝ T^(−2.4), a rough law, at fixed carrier density, and let the sample be 1 K warmer at 8 T than at zero field. The zero-field part of the channel resistance rises by 0.8 percent, and the inferred mobility is 2.1 percent too high if μ²B² is held at its 300 K value. Letting μ²B² fall with the mobility reduces this error to about 1.3 percent. In real n-type 4H-SiC the nitrogen donors are only partly ionized at 300 K, so the density is not fixed. For rough donor depths of 50 to 130 meV it rises by 0.2 to 0.4 percent per kelvin, and the error falls further, to between about 0.3 and 0.8 percent.

Three other effects were estimated, and they are small in this example. The electron density in the channel is 0.0055 of the effective band density, so the carriers there are non-degenerate. The Landau level spacing is 0.084 kT. At a bias of 50 mV the estimated self-heating is about 1 mK if the substrate is SiC with a thermal conductivity of 3.7 W/(cm K); a substrate that conducts heat less well would warm more. The main computed values are in the numerical output below.

Values computed for the example and the checks

```
Radii a, b, c: 50, 55, 105 um
Conducting thickness: 0.50 um
Temperature: 300 K
Layer electron density: 1.0e+17 cm^-3
Layer Drude mobility: 600 cm2/Vs
Layer sheet resistance: 2081 ohm/sq
Contact-region density: 1.0e+19 cm^-3
Contact-region mobility: 60 cm2/Vs
Contact-region sheet resistance: 208 ohm/sq
Solved contact resistivity: 7.93e-05 ohm cm2
Transfer length: 6.17 um
Channel resistance at 0 T: 31.56 ohm
Contact resistance at 0 T: 7.89 ohm
Contact share of total: 20.00 percent
Device R at 0 T: 39.449 ohm
Device R at 2 T: 39.904 ohm
Device R at 4 T: 41.269 ohm
Device R at 6 T: 43.544 ohm
Device R at 8 T: 46.729 ohm
mu*B at top field: 0.480 (no unit)
R rise at top field: 18.45 percent
Uncorrected mobility: 537.0 cm2/Vs
Uncorrected deficit: 10.50 percent
Contact-corrected mobility: 600.4 cm2/Vs
Constant contact share 0.05: deficit 2.53 percent
Constant contact share 0.20: deficit 10.56 percent
Constant contact share 0.40: deficit 22.54 percent
Correction factor for 20 percent: 1.1180 (no unit)
Plain-layer contact resistivity: 8.09e-06 ohm cm2
Plain-layer transfer length: 0.62 um
Plain-layer deficit, sweep: 5.36 percent
Plain-layer deficit, low field: 5.14 percent
Acoustic mobility ratio, low field: 1.329 (no unit)
Acoustic mobility ratio, sweep: 1.174 (no unit)
Acoustic ratio with contacts: 1.050 (no unit)
In-plane masses: 0.58, 0.31 electron masses
Out-of-plane mass: 0.33 electron masses
Three-valley mobility ratio: 0.953 (no unit)
Density / band density: 0.0055 (no unit)
Landau spacing / kT: 0.084 (no unit)
Assumed mobility power of 1/T: 2.4 (no unit)
Mobility error, 1 K drift at 8 T: 2.12 percent
Bias: 50 mV
Mean channel field: 80 V/cm
Thermal conductivity: 3.7 W/(cm K)
Estimated self-heating: 0.78 mK
```
